Dear colleague,

An index below 1 in the EUV has to be balanced by an index above 1 at other frequencies. For the complex refractive index $n(\omega)$ the balance reads

$$\int_0^\infty\left[\operatorname{Re}n(\omega)-1\right]d\omega=0. \tag{1}$$

I will give you the conditions for (1) and then solve the smallest model of aluminium's conduction electrons, a single damped mode, to show where the balancing area lies.

## The general statement

Take a linear, isotropic, non-magnetic medium with a local response. In SI units, with fields varying as $e^{-i\omega t}$, the relative permittivity is $\varepsilon=n^2$, and absorption means $\operatorname{Im}n>0$ at $\omega>0$. I make three assumptions.

1. The medium is causal and passive, so $\varepsilon$ is analytic and free of zeros in the upper half of the complex $\omega$ plane. Then $n$ is analytic there too. Real fields give $n(-\omega)=n(\omega)^*$ on the real axis.
2. The electrons respond as free particles at high frequency: $\varepsilon-1\simeq-\omega_\infty^2/\omega^2$ as $|\omega|\to\infty$ in that half-plane, with a constant $\omega_\infty$. Hence $n-1\simeq-\omega_\infty^2/(2\omega^2)$.
3. On the real axis $\varepsilon$ is continuous except at zero, where $\varepsilon\simeq i\sigma_0/(\varepsilon_0\omega)$ with a finite dc conductivity $\sigma_0$. Hence $|n|$ grows as $|\omega|^{-1/2}$.

Integrate $n-1$ along the real axis, passing above the origin on a semicircle of radius $r$ and closing on an upper semicircle of radius $R$. Cauchy's theorem makes the total zero. The large arc vanishes as $1/R$ and the small one as $r^{1/2}$. On the real axis the imaginary part is odd and cancels, while the real part is even and gives twice the integral in (1). This proves the rule.

## One damped mode

Let electrons of density $N$, charge $-e$ and mass $m_e$ share one drift velocity $v$, which obeys $m_e(\dot v+\gamma v)=-e\mathcal E$ in the field $\mathcal E$. The current density $-Nev$ gives the Drude permittivity

$$\varepsilon=1-\frac{\omega_p^2}{\omega(\omega+i\gamma)},\qquad \omega_p^2=\frac{Ne^2}{\varepsilon_0m_e}. \tag{2}$$

I take $0<\gamma<2\omega_p$. The poles and zeros of (2) lie at the origin or below the real axis, and the three assumptions hold with $\omega_\infty=\omega_p$ and $\sigma_0=\varepsilon_0\omega_p^2/\gamma$. For real positive frequency, $\varepsilon=\varepsilon_1+i\varepsilon_2$ with

$$\varepsilon_1=1-\frac{\omega_p^2}{\omega^2+\gamma^2},\qquad \varepsilon_2=\frac{\gamma\,\omega_p^2}{\omega(\omega^2+\gamma^2)},\qquad \operatorname{Re}n=\sqrt{\frac{|\varepsilon|+\varepsilon_1}{2}}. \tag{3}$$

To find where $\operatorname{Re}n$ crosses 1, put $n=1+i\kappa$, so that $\varepsilon=1-\kappa^2+2i\kappa$. Comparison with (3) gives $\kappa^2=\omega_p^2/(\omega^2+\gamma^2)$ and $\kappa=2\omega/\gamma$. Therefore $4\omega^2(\omega^2+\gamma^2)=\gamma^2\omega_p^2$, which has one positive root $\omega_c$:

$$\omega_c^2=\frac{\gamma}{2}\left(\sqrt{\gamma^2+\omega_p^2}-\gamma\right). \tag{4}$$

Since $\operatorname{Re}n$ diverges at low frequency and approaches 1 from below at high frequency, it exceeds 1 below $\omega_c$ and is less than 1 above it.

## The area in closed form

Define the running area

$$S(\Omega)=\int_0^\Omega(\operatorname{Re}n-1)\,d\omega .$$

Write $m=\gamma^2/(4\omega_p^2)$ and $\Delta(\theta)=\sqrt{1-m\sin^2\theta}$. The elliptic integral of the second kind is $E(\theta|m)=\int_0^\theta\Delta(\theta')\,d\theta'$, with complete value $E(m)=E(\pi/2|m)$. The substitution $\omega=-i\gamma\sin^2(\theta/2)$ turns $\omega(\omega+i\gamma)$ into $m\omega_p^2\sin^2\theta$, so

$$n=\frac{i\Delta(\theta)}{\sqrt m\,\sin\theta},\qquad n\,d\omega=\omega_p\,\Delta(\theta)\,d\theta .$$

With principal branches throughout, the area is

$$S(\Omega)=\omega_p\operatorname{Re}E(\theta_\Omega|m)-\Omega,\qquad \theta_\Omega=2\arcsin\sqrt{i\Omega/\gamma}. \tag{5}$$

We can now evaluate $S(\infty)$ without using (1). In the region $\operatorname{Re}\omega>0$, $\operatorname{Im}\omega>-\gamma/2$, the product $\omega(\omega+i\gamma)$ has a positive imaginary part. So does $\varepsilon$, and $n$ is analytic there. Move the path to the edge of this region: from $0$ down to $-i\gamma/2$, then along $\omega=x-i\gamma/2$ to $x=X$, then up to the real axis. The last piece vanishes as $X\to\infty$, because $n-1$ falls as $X^{-2}$.

On the first leg $\theta$ runs through real values from $0$ to $\pi/2$. Here $d\omega$ is imaginary, so the $-1$ adds nothing to the real part of $\int(n-1)\,d\omega$, which is

$$A_1=\omega_pE(m).$$

On the second leg $n^2=1-\omega_p^2/(x^2+\gamma^2/4)$ is real, and $n$ is imaginary up to $x=\omega_p\sqrt{1-m}$. Beyond that point put $x=\omega_p\Delta(\varphi)/\sin\varphi$, with $\varphi$ falling from $\pi/2$ towards $0$. Then $n=\cos\varphi$ and $n\,dx=-\omega_p\cot^2\varphi\,d\varphi/\Delta$. The identity

$$\frac{d}{d\varphi}\left(\Delta\cot\varphi\right)=-\frac{\cot^2\varphi}{\Delta}-\Delta$$

gives, with $\varphi$ now the value at $x=X$,

$$\operatorname{Re}\int_0^X(n-1)\,dx=-\omega_p\left[E(m)-E(\varphi|m)+\Delta(\varphi)\tan\frac{\varphi}{2}\right].$$

As $X\to\infty$, $\varphi\to0$ and this tends to $A_2=-\omega_pE(m)$. Thus

$$S(\infty)=A_1+A_2=\omega_pE(m)-\omega_pE(m)=0 \tag{6}$$

for every damping in our range, as (1) requires.

## Why the third assumption matters

If you set $\gamma=0$ from the start, $\operatorname{Re}n$ is zero below $\omega_p$ and equals $\sqrt{1-\omega_p^2/\omega^2}$ above it. It exceeds 1 nowhere, and the integral over positive frequencies is the second leg alone, $-\omega_pE(0)=-\pi\omega_p/2$.

This medium is causal and has the free-electron limit, but it violates assumption 3: near the origin $n\simeq i\omega_p/\omega$ has a pole. The small semicircle now contributes $\pi\omega_p$, so Cauchy's theorem also gives $-\pi\omega_p/2$ for the integral. In the damped model, as $\gamma\to0$, the crossing $\omega_c$ moves to zero and the negative area tends to $-\pi\omega_p/2$. By (6) the positive area tends to $+\pi\omega_p/2$, squeezed into an interval of vanishing width. Dropping the damping discards this area.

## Numbers

For an aluminium-like model metal I assume the round values $\hbar\omega_p$ = 15 eV and $\hbar\gamma$ = 0.1 eV. The results below belong to this model. I multiply areas by $\hbar$ to express them in eV.

The two legs give $\hbar A_1=-\hbar A_2$ = 23.56 eV. The crossing (4) lies at 0.863 eV, a wavelength of 1440 nm. At an EUV wavelength of 13.5 nm, or a photon energy $\hbar\omega_E$ = 91.8 eV, equation (3) gives $1-\operatorname{Re}n$ = 0.0134.

The table compares numerical integration of (3) along the real axis with differences of the closed form (5), using (6) for the last row.

| Frequency range | Area from (3), eV | Area from (5), eV |
|---|---|---|
| $0$ to $\gamma$ | 17.056 | 17.056 |
| $\gamma$ to $\omega_c$ | 4.778 | 4.778 |
| $\omega_c$ to $\omega_p$ | -13.274 | -13.274 |
| $\omega_p$ to $\omega_E$ | -7.332 | -7.332 |
| $\omega_E$ to $\infty$ | -1.228 | -1.228 |

The first two rows add to 21.834 eV and the last three to -21.834 eV. The model's whole deficit, from the crossing through the EUV to the X-ray range, is balanced in the infrared and below. Of the positive area, 78% lies below the frequency $\gamma$.

## What this means for your data

A spectrum covering $\Omega_1$ to $\Omega_2$ yields $S(\Omega_2)-S(\Omega_1)$, so you need both missing ends to test (1). In the model, $\operatorname{Re}n\simeq\omega_p/\sqrt{2\gamma\omega}$ at low frequency and $\operatorname{Re}n-1\simeq-\omega_p^2/(2\omega^2)$ at high frequency. Integrating these, and using (6) for the second, gives

$$S(\Omega)\simeq\omega_p\sqrt{\frac{2\Omega}{\gamma}}\quad(\Omega\ll\gamma),\qquad S(\Omega)\simeq\frac{\omega_p^2}{2\Omega}\quad(\Omega\gg\omega_p).$$

Even a spectrum complete from zero to $\omega_E$ leaves a remainder of 1.228 eV, for which the high-frequency form gives 1.225 eV.

You can extend the model to interband and core transitions by adding terms $f_j/(\omega_j^2-\omega^2-i\gamma_j\omega)$ to (2), with positive strengths $f_j$, frequencies $\omega_j$ and dampings $\gamma_j$. The three assumptions still hold, now with $\omega_\infty^2=\omega_p^2+\sum_jf_j$. Equations (4) and (5) no longer apply, but (1) holds both before and after the addition. The change that such a transition makes in $\operatorname{Re}n$ therefore has zero area by itself: whatever it takes from the index in one part of your spectrum, it returns at other frequencies.